# Spilling Parameter and the Sum of Mulliken and Loewdin Charges: test program

```python
"""
Result under test: for nonorthogonal atomic orbitals phi_mu with overlap S,
the projector P = sum |phi_mu> (S^-1)_mu,nu <phi_nu| defines the spilling
  Q = (1/N) sum_k w_k sum_n f_nk <psi_nk| 1 - P |psi_nk>,
and Mulliken and Loewdin charges of P rho P both sum to N (1 - Q).
N: electrons per cell, f: occupations, w: k weights, psi: plane-wave states.
Model: 1D crystal, two Gaussian wells per cell; lengths in angstrom,
energies in eV. The k-space formulas are compared with a real-space supercell.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # hbar^2/2m, eV A^2
CELL = 4.0
SITES = (0.0, 1.4)
DEPTHS = (40.0, 30.0)
WELL_WIDTH = 0.5
SIGMA = 0.6
ECUT = 800.0
NK = 8
NOCC = 2
NELEC = 2.0 * NOCC
KPOINTS = 2 * np.pi * np.arange(-NK // 2, NK // 2) / (NK * CELL)


def solve_bloch(k, ecut):
    """Plane-wave eigenstates at one k; returns wavevectors, energies, vectors."""
    q = k + 2 * np.pi * np.arange(-40, 41) / CELL
    q = q[KIN * q**2 < ecut]
    dq = q[:, None] - q[None, :]
    ham = np.diag(KIN * q**2).astype(complex)
    for site, depth in zip(SITES, DEPTHS):
        ham -= (depth * WELL_WIDTH * np.sqrt(2 * np.pi) / CELL
                * np.exp(-0.5 * (WELL_WIDTH * dq)**2 - 1j * dq * site))
    energies, vectors = np.linalg.eigh(ham)
    return q, energies, vectors


def bloch_orbitals(q, sigma, with_p):
    """Plane-wave coefficients of Bloch sums of normalized Gaussians."""
    columns = []
    for site in SITES:
        s_part = ((4 * np.pi * sigma**2)**0.25 * np.exp(-0.5 * (sigma * q)**2)
                  * np.exp(-1j * q * site) / np.sqrt(CELL))
        columns.append(s_part)
        if with_p:
            columns.append(-1j * np.sqrt(2) * sigma * q * s_part)
    return np.array(columns).T


def project(orbitals, states):
    """Overlap S, projections B, and dual-basis coefficients S^-1 B."""
    overlap = orbitals.conj().T @ orbitals
    b = orbitals.conj().T @ states
    return overlap, b, np.linalg.solve(overlap, b)


def charges(density, overlap):
    """Mulliken and Loewdin charges of a density matrix in the orbital basis."""
    val, vec = np.linalg.eigh(overlap)
    root = (vec * np.sqrt(val)) @ vec.conj().T
    return (np.diag(density @ overlap).real,
            np.diag(root @ density @ root).real)


def state_spilling(b, c):
    return 1 - np.sum(b.conj() * c, axis=0).real


def mean_spilling(bands, sigma, with_p):
    values = []
    for q, _, vec in bands:
        _, b, c = project(bloch_orbitals(q, sigma, with_p), vec[:, :NOCC])
        values.append(state_spilling(b, c))
    return np.mean(values)


# ---- k-space formulas for the insulator ----
bands = [solve_bloch(k, ECUT) for k in KPOINTS]
energies = np.array([e[:6] for _, e, _ in bands])
gap = energies[:, NOCC].min() - energies[:, NOCC - 1].max()
assert gap > 0.1
mull = np.zeros(4)
low = np.zeros(4)
mull_ren = np.zeros(4)
low_ren = np.zeros(4)
naive_count = 0.0
spill_nk = []
min_overlap_eig = np.inf
for q, _, vec in bands:
    orb = bloch_orbitals(q, SIGMA, True)
    S, B, C = project(orb, vec[:, :NOCC])
    min_overlap_eig = min(min_overlap_eig, np.linalg.eigvalsh(S)[0])
    dual = orb @ np.linalg.inv(S)
    assert np.allclose(dual.conj().T, np.linalg.pinv(orb), atol=1e-9)
    P = orb @ dual.conj().T
    assert np.allclose(P @ P, P, atol=1e-9)
    assert np.allclose(P, P.conj().T, atol=1e-9)
    naive = orb @ orb.conj().T
    assert np.linalg.norm(naive @ naive - naive) > 0.1
    spill_nk.append(state_spilling(B, C))
    m, l = charges(2 * C @ C.conj().T, S)
    mull += m / NK
    low += l / NK
    O = B.conj().T @ C
    m, l = charges(2 * C @ np.linalg.solve(O, C.conj().T), S)
    mull_ren += m / NK
    low_ren += l / NK
    naive_count += 2 * np.sum(abs(B)**2) / NK
spill_nk = np.array(spill_nk)
spilling = spill_nk.mean()
assert naive_count > NELEC + 0.01

# ---- Independent road: real-space supercell, no Bloch sums ----
length = NK * CELL
npts = 1024
dx = length / npts
x = np.arange(npts) * dx


def displacement(center):
    return (x - center + length / 2) % length - length / 2


potential = np.zeros(npts)
local = []
for cell in range(NK):
    for site, depth in zip(SITES, DEPTHS):
        d = displacement(cell * CELL + site)
        potential -= depth * np.exp(-0.5 * (d / WELL_WIDTH)**2)
        s_fun = np.exp(-0.5 * (d / SIGMA)**2) / (np.pi * SIGMA**2)**0.25
        local += [s_fun, np.sqrt(2) * d / SIGMA * s_fun]
local = np.array(local).T * np.sqrt(dx)
index = np.arange(-400, 401)
index = index[KIN * (2 * np.pi * index / length)**2 < ECUT]
vhat = np.fft.fft(potential) / npts
ham = vhat[(index[:, None] - index[None, :]) % npts]
ham = ham + np.diag(KIN * (2 * np.pi * index / length)**2)
e_super, v_super = np.linalg.eigh(ham)
nfill = NOCC * NK
assert np.allclose(e_super[:nfill], np.sort(energies[:, :NOCC].ravel()),
                   atol=1e-7)
waves = np.exp(2j * np.pi * np.outer(x, index) / length) / np.sqrt(npts)
psi = waves @ v_super[:, :nfill]


def mulliken_real_space(states):
    coef = np.linalg.lstsq(local.astype(complex), states, rcond=None)[0]
    pop = 2 * np.sum((coef.conj() * (local.T @ states)).real, axis=1)
    return coef, pop.reshape(NK, 4)


coef, mull_cells = mulliken_real_space(psi)
fitted = local @ coef
spill_direct = np.sum(abs(psi - fitted)**2) / nfill
projected_integral = 2 * np.sum(abs(fitted)**2) / NK
u, _, vt = np.linalg.svd(local, full_matrices=False)
low_cells = (2 * np.sum(abs((u @ vt).T @ psi)**2, axis=1)).reshape(NK, 4)
orthonormal, _ = np.linalg.qr(fitted)
_, ren_cells = mulliken_real_space(orthonormal)
low_ren_cells = (2 * np.sum(abs((u @ vt).T @ orthonormal)**2, axis=1)
                 ).reshape(NK, 4)

assert abs(spill_direct - spilling) < 1e-8
assert np.allclose(mull_cells, mull, atol=1e-7)
assert np.allclose(low_cells, low, atol=1e-7)
assert np.allclose(ren_cells, mull_ren, atol=1e-7)
assert np.allclose(low_ren_cells, low_ren, atol=1e-7)
target = NELEC * (1 - spill_direct)
assert abs(mull.sum() - target) < 1e-7
assert abs(low.sum() - target) < 1e-7
assert abs(projected_integral - target) < 1e-7
assert abs(mull_ren.sum() - NELEC) < 1e-8
assert abs(low_ren.sum() - NELEC) < 1e-8
assert spilling > 1e-5 and np.max(abs(mull - low)) > 1e-3

# ---- Cutoff convergence and choice of orbitals ----
bands_high = [solve_bloch(k, 2 * ECUT) for k in KPOINTS]
spill_high = mean_spilling(bands_high, SIGMA, True)
assert abs(spill_high - spilling) < 1e-6
widths = (0.4, 0.5, 0.6, 0.7, 0.8)
scan = [(w, mean_spilling(bands, w, False), mean_spilling(bands, w, True))
        for w in widths]
assert all(0 <= sp <= s_only <= 1 for _, s_only, sp in scan)

# ---- Fractional occupations: three electrons per cell ----
KT = 0.5
N_METAL = 3.0


def occupations(mu):
    return 2 * expit((mu - energies) / KT)


mu = brentq(lambda m: occupations(m).sum() / NK - N_METAL,
            energies.min() - 20, energies.max() + 20, xtol=1e-13)
occ = occupations(mu)
metal_mull = 0.0
metal_low = 0.0
lost = 0.0
for (q, _, vec), f in zip(bands, occ):
    orb = bloch_orbitals(q, SIGMA, True)
    states = vec[:, :6]
    S, B, C = project(orb, states)
    m, l = charges((C * f) @ C.conj().T, S)
    metal_mull += m.sum() / NK
    metal_low += l.sum() / NK
    fit = np.linalg.lstsq(orb, states, rcond=None)[0]
    lost += np.sum(f * np.sum(abs(states - orb @ fit)**2, axis=0)) / NK
spill_metal = lost / N_METAL
assert abs(metal_mull - N_METAL * (1 - spill_metal)) < 1e-8
assert abs(metal_low - N_METAL * (1 - spill_metal)) < 1e-8
wrong_metal = N_METAL * (1 - spilling)
assert abs(wrong_metal - metal_mull) > 1e-4

# ---- Printed numbers ----
print(f"hbar^2/2m = {KIN:.5f} eV A^2")
print(f"cell length = {CELL:.1f} A, sites at {SITES[0]:.1f}, {SITES[1]:.1f} A")
print(f"well depths A, B = {DEPTHS[0]:.0f}, {DEPTHS[1]:.0f} eV")
print(f"well width = {WELL_WIDTH:.1f} A, orbital width = {SIGMA:.1f} A")
print(f"cutoff = {ECUT:.0f} eV, k points = {NK}, electrons/cell = {NELEC:.0f}")
for n in range(3):
    print(f"band {n+1} range on mesh = {energies[:, n].min():.4f} to "
          f"{energies[:, n].max():.4f} eV")
print(f"gap on mesh = {gap:.4f} eV")
print(f"overlap of isolated s_A and s_B = {local[:, 0] @ local[:, 2]:.5f}")
print(f"smallest eigenvalue of S over k = {min_overlap_eig:.5f}")
for n in range(NOCC):
    print(f"band {n+1} spilling: mean {spill_nk[:, n].mean():.6f}, "
          f"min {spill_nk[:, n].min():.6f}, max {spill_nk[:, n].max():.6f}")
print(f"spilling, dual projector = {spilling:.8f}")
print(f"spilling, supercell least squares = {spill_direct:.8f}")
print(f"spilling at doubled cutoff = {spill_high:.8f}")
print("charges in electrons: Mulliken, Loewdin, renormalized M, renormalized L")
for i, name in enumerate(("s_A", "p_A", "s_B", "p_B")):
    print(f"  {name}: {mull[i]:.6f} {low[i]:.6f} "
          f"{mull_ren[i]:.6f} {low_ren[i]:.6f}")
print(f"  site A: {mull[:2].sum():.6f} {low[:2].sum():.6f} "
      f"{mull_ren[:2].sum():.6f} {low_ren[:2].sum():.6f}")
print(f"  site B: {mull[2:].sum():.6f} {low[2:].sum():.6f} "
      f"{mull_ren[2:].sum():.6f} {low_ren[2:].sum():.6f}")
print(f"  sum: {mull.sum():.6f} {low.sum():.6f} "
      f"{mull_ren.sum():.6f} {low_ren.sum():.6f}")
print(f"N(1 - spilling) = {target:.6f} electrons")
print(f"integral of projected density = {projected_integral:.6f} electrons")
print(f"naive count without S^-1 = {naive_count:.6f} electrons")
print("orbital width (A), spilling s only, spilling s+p")
for w, s_only, sp in scan:
    print(f"  {w:.1f}  {s_only:.6f}  {sp:.6f}")
print(f"fractional case: N = {N_METAL:.0f} electrons, kT = {KT:.1f} eV")
print(f"  chemical potential = {mu:.4f} eV")
print(f"  occupation-weighted spilling = {spill_metal:.6f}")
print(f"  Mulliken sum = {metal_mull:.6f} electrons")
print(f"  Loewdin sum = {metal_low:.6f} electrons")
print(f"  N(1 - equal-weight two-band spilling) = {wrong_metal:.6f} electrons")
print("all assertions hold")
```

Running it gives:

```
hbar^2/2m = 3.80998 eV A^2
cell length = 4.0 A, sites at 0.0, 1.4 A
well depths A, B = 40, 30 eV
well width = 0.5 A, orbital width = 0.6 A
cutoff = 800 eV, k points = 8, electrons/cell = 4
band 1 range on mesh = -29.0182 to -28.8963 eV
band 2 range on mesh = -18.5707 to -17.6295 eV
band 3 range on mesh = -5.9890 to -0.7627 eV
gap on mesh = 11.6405 eV
overlap of isolated s_A and s_B = 0.25638
smallest eigenvalue of S over k = 0.19301
band 1 spilling: mean 0.000715, min 0.000699, max 0.000752
band 2 spilling: mean 0.002337, min 0.002027, max 0.002539
spilling, dual projector = 0.00152576
spilling, supercell least squares = 0.00152576
spilling at doubled cutoff = 0.00152576
charges in electrons: Mulliken, Loewdin, renormalized M, renormalized L
  s_A: 1.972063 1.835590 1.974965 1.838252
  p_A: 0.215296 0.330089 0.215609 0.330687
  s_B: 1.771738 1.671850 1.774601 1.674456
  p_B: 0.034800 0.156368 0.034825 0.156605
  site A: 2.187359 2.165679 2.190574 2.168940
  site B: 1.806538 1.828218 1.809426 1.831060
  sum: 3.993897 3.993897 4.000000 4.000000
N(1 - spilling) = 3.993897 electrons
integral of projected density = 3.993897 electrons
naive count without S^-1 = 5.069416 electrons
orbital width (A), spilling s only, spilling s+p
  0.4  0.097624  0.047117
  0.5  0.040849  0.008402
  0.6  0.020263  0.001526
  0.7  0.022554  0.002700
  0.8  0.039743  0.003858
fractional case: N = 3 electrons, kT = 0.5 eV
  chemical potential = -18.1148 eV
  occupation-weighted spilling = 0.001246
  Mulliken sum = 2.996261 electrons
  Loewdin sum = 2.996261 electrons
  N(1 - equal-weight two-band spilling) = 2.995423 electrons
all assertions hold
```
